Which three-phonon processes can occur when the dispersion is concave

1. Question and result

In a phonon model of thermal resistance, a three-phonon rate enters only for triples that conserve both energy and wave vector. The shape of the dispersion decides whether such triples exist. This tutorial derives four results:

(a) A phonon cannot decay into two phonons that both have a higher phase velocity.
(b) Three phonons of one strictly concave, non-decreasing isotropic branch cannot satisfy both conservation laws.
(c) In an isotropic solid with one longitudinal branch L above two degenerate transverse branches T, the surviving channels are L ↔ T + T and L ↔ L + T.
(d) The monatomic chain with nearest-neighbour springs has no three-phonon process among phonons of nonzero frequency, Umklapp included.

2. Premises and conventions

Angular frequencies ω are non-negative, and a phonon of frequency ω carries the energy ħω. The word phonon means a mode with ω > 0. The wave vector is **q**, its length is q, and the phase velocity is v = ω/q. Indices 1 and 2 denote the daughters of a decay, and index 3 denotes the parent.

The interaction is the cubic term of the potential energy, treated to first order with the harmonic frequencies held fixed. Each displacement in that term is a sum of creation and annihilation operators, so each term in a product of three displacements contains three creation or annihilation operators. There are four kinds of term:

- one phonon is destroyed and two are created (decay);
- two phonons are destroyed and one is created (merging);
- three phonons are created;
- three phonons are destroyed.

The last two kinds would need ω₁ + ω₂ + ω₃ = 0, which is impossible for positive frequencies. Decay and merging obey the same two equations:

ω₁ + ω₂ = ω₃  (energy)
**q**₁ + **q**₂ + **G** = **q**₃  (wave vector)

Here **G** is a reciprocal lattice vector. A process with **G** = 0 is called normal, and one with **G** ≠ 0 is called Umklapp, with all wave vectors taken in the first Brillouin zone. Because the equations are shared, a decay excluded by them is excluded as a merging too. It is enough to study decays, and the double arrow ↔ covers both directions.

Fermi's golden rule gives the rate of a decay with matrix element M as

rate = (2π/ħ) |M|² δ(ħω₁ + ħω₂ − ħω₃).

If the argument of the delta function is nonzero, the rate is zero whatever the value of M.

3. The length inequality

The proofs in Sections 4 and 5 use one geometric statement:

q₃ ≤ q₁ + q₂.  (A)

For a normal process **q**₃ = **q**₁ + **q**₂, and (A) is the triangle inequality.

For the chain, (A) also holds in Umklapp processes. Let the lattice spacing be a, and let all wave numbers lie in −π/a < q ≤ π/a. The reciprocal lattice vectors are G = 2πk/a with integer k. If k ≠ 0, then

|q₁ + q₂| = |q₃ − G| ≥ |G| − |q₃| ≥ 2π/a − π/a = π/a ≥ |q₃|.

Together with |q₁ + q₂| ≤ |q₁| + |q₂| this gives |q₃| ≤ |q₁| + |q₂|, which is (A). Folding a wave number back into the first zone cannot make it longer.

4. Phase velocities and decay

Suppose that (A) holds, that neither daughter has a lower phase velocity than the parent, and that at least one has a higher one. Write each frequency as ω = vq. Then

ω₁ + ω₂ = v₁q₁ + v₂q₂ > v₃(q₁ + q₂) ≥ v₃q₃ = ω₃.

The first step is strict because q₁ and q₂ are positive and at least one of v₁, v₂ exceeds v₃. The second step is (A). The daughters together carry more energy than the parent, so the decay is impossible.

This proves result (a), in a slightly stronger form. The argument did not ask which branches the phonons belong to. It can be turned around: if a decay conserves energy and wave vector, then either at least one daughter has a lower phase velocity than the parent, or all three phase velocities are equal.

5. One concave branch

Consider a branch ω(q) that depends on the length q alone, for 0 ≤ q ≤ Q. The premises are:

- ω(0) = 0;
- ω is continuous and non-decreasing;
- ω is strictly concave, so that every chord between two points of the curve lies below the curve.

Step 1: the phase velocity falls with q. Take 0 < q < p ≤ Q. The number q lies between 0 and p, with weight q/p on p and weight 1 − q/p on 0. Strict concavity gives

ω(q) > (q/p) ω(p) + (1 − q/p) ω(0) = (q/p) ω(p).

Dividing by q yields ω(q)/q > ω(p)/p. Since ω(p) ≥ ω(0) = 0, the same line shows that ω(q) > 0 for 0 < q < Q. Because ω is non-decreasing, ω(Q) > 0 as well.

Step 2: subadditivity. Let q₁ and q₂ be positive with q₁ + q₂ ≤ Q. Apply Step 1 with p = q₁ + q₂, once for each length:

ω(q₁) > q₁ ω(q₁ + q₂)/(q₁ + q₂),
ω(q₂) > q₂ ω(q₁ + q₂)/(q₁ + q₂).

The sum of the two lines is

ω(q₁) + ω(q₂) > ω(q₁ + q₂).

This settles normal decays in which the wave vectors of both daughters point in the parent's direction. In general the vectors form an angle, and the sum of lengths q₁ + q₂ may exceed Q even though q₃ does not. The next step covers those cases without extending the curve beyond Q.

Step 3: all triples. Let q₁, q₂ and q₃ lie in 0 < q ≤ Q and satisfy (A). The claim is

ω(q₃) < ω(q₁) + ω(q₂).  (B)

Case 1: some daughter is longer than the parent, say q₁ > q₃. Since ω is non-decreasing and ω(q₂) > 0,

ω(q₃) ≤ ω(q₁) < ω(q₁) + ω(q₂).

Case 2: neither daughter is longer than the parent, and at least one is shorter. By Step 1 the shorter one has a higher phase velocity than the parent, and the other has at least the parent's phase velocity. Section 4 then gives (B).

Case 3: all three lengths are equal. Then ω(q₁) + ω(q₂) = 2ω(q₃) > ω(q₃).

The cases exhaust all possibilities, so (B) holds and result (b) is proved.

Strictness matters. On a straight line ω = cq, two collinear daughters with q₁ + q₂ = q₃ satisfy cq₁ + cq₂ = cq₃, so both conservation laws hold. Strict concavity removes this case.

6. Polarization channels in an isotropic solid

The model solid has one longitudinal branch ω_L(q) and two transverse branches with a common frequency ω_T(q). Each function meets the premises of Section 5 on 0 ≤ q ≤ Q, and

ω_L(q) > ω_T(q) for 0 < q ≤ Q.

All processes in this section are normal. The letter T stands for either transverse branch. A parent can be L or T, and the pair of daughters can be LL, LT or TT, which makes six channels.

Excluded channels

L → L + L is excluded by (B) applied to ω_L.

For a transverse parent, let α and β be the branches of the daughters. Applying (B) to ω_T and then using ω_L > ω_T gives

ω_T(q₃) < ω_T(q₁) + ω_T(q₂) ≤ ω_α(q₁) + ω_β(q₂).

The daughters carry too much energy for every choice of α and β. This excludes T → T + T, T → L + T and T → L + L. A transverse phonon of this model has no three-phonon decay at all. It can still take part in three-phonon processes by merging into a longitudinal phonon, or as a product of a longitudinal decay.

L → L + T is possible for every longitudinal parent

Fix a parent **q**₃ with 0 < q₃ ≤ Q. Choose a vector **e** of length q₃ such that **q**₃, **e** and **q**₃ − **e** form an equilateral triangle. Let the longitudinal daughter be **q**₁ = t**e** with 0 ≤ t ≤ 1, and let the transverse daughter be **q**₂ = **q**₃ − t**e**. The wave vector is then conserved for every t. The lengths are

q₁ = t q₃ and q₂ = q₃ √(1 − t + t²).

Both are at most q₃, so both lie in the allowed range. Define the energy balance

g(t) = ω_L(q₁) + ω_T(q₂) − ω_L(q₃).

At the ends,

g(0) = ω_T(q₃) − ω_L(q₃) < 0,
g(1) = ω_L(q₃) + ω_T(q₃) − ω_L(q₃) = ω_T(q₃) > 0.

The function g is continuous, so it vanishes at some t between 0 and 1. There both conservation laws hold, and both daughters have nonzero wave vectors.

The longitudinal daughter has ω₁ < ω₃, hence q₁ < q₃, and by Step 1 of Section 5 it has a higher phase velocity than the parent. Section 4 therefore requires the transverse daughter to have a lower phase velocity than the parent.

L → T + T is possible if the transverse branch reaches high enough

Two transverse daughters can carry at most 2ω_T(Q), because ω_T is non-decreasing. A necessary condition is therefore

ω_L(q₃) ≤ 2ω_T(Q).  (C)

Condition (C) is also sufficient. Since q₃ ≤ Q, there is a vector **e** with |**e**| = |**q**₃ − **e**| = Q: it is the long side of an isosceles triangle with base q₃. Set **q**₁ = t**e** and **q**₂ = **q**₃ − t**e**. Then q₁ = tQ ≤ Q, and

q₂ = |(1 − t)**q**₃ + t(**q**₃ − **e**)| ≤ (1 − t)q₃ + tQ ≤ Q.

The energy balance f(t) = ω_T(q₁) + ω_T(q₂) − ω_L(q₃) has the end values

f(0) = ω_T(q₃) − ω_L(q₃) < 0,
f(1) = 2ω_T(Q) − ω_L(q₃) ≥ 0.

By continuity f vanishes for some t with 0 < t ≤ 1. The vectors **e** and **q**₃ are not parallel, so neither daughter has zero wave vector.

Summary of the channels

Channel | Conservation laws
L ↔ L + L | cannot be met
L ↔ L + T | can be met for every L parent
L ↔ T + T | can be met if and only if (C) holds
T ↔ T + T | cannot be met
T ↔ L + T | cannot be met
T ↔ L + L | cannot be met

This is result (c).

Angles for straight branches

The existence proofs for L → L + T and L → T + T used continuity, monotonic growth and ω_L > ω_T. They therefore hold for the straight branches ω_L = c_L q and ω_T = c_T q with c_L > c_T too, and there the geometry can be written down. Let r = c_L/c_T > 1, let ξ = q₁/q₃, and let θ be the angle between **q**₁ and **q**₃. Wave vector conservation reads

q₂² = q₃² (1 + ξ² − 2ξ cos θ).

For L → L + T, let index 1 be the longitudinal daughter. Energy conservation gives c_T q₂ = c_L(q₃ − q₁), or q₂ = r(1 − ξ)q₃. Equating the two expressions for q₂² gives

cos θ = [1 + ξ² − r²(1 − ξ)²]/(2ξ), with (r − 1)/(r + 1) ≤ ξ < 1, provided that q₂ ≤ Q.

The lower limit is the point where cos θ = −1, so the longitudinal daughter travels backwards there.

For L → T + T, energy conservation gives q₁ + q₂ = r q₃, or q₂ = (r − ξ)q₃. The same comparison gives

cos θ = (1 + 2rξ − r²)/(2ξ), with (r − 1)/2 ≤ ξ ≤ (r + 1)/2, provided that q₁ and q₂ do not exceed Q.

At the lower limit cos θ = −1, and at the upper limit cos θ = 1.

7. The monatomic chain

Dispersion and selection rule

Equal atoms of mass m₀ form a ring of N sites with spacing a. They move along the chain, and springs of constant κ join nearest neighbours. The displacement uₙ of atom n obeys

m₀ d²uₙ/dt² = κ(uₙ₊₁ + uₙ₋₁ − 2uₙ).

Inserting a wave proportional to exp(iqna − iωt) gives

m₀ω² = 2κ(1 − cos qa) = 4κ sin²(qa/2).

Hence ω = ω_m |sin(qa/2)| with ω_m = 2√(κ/m₀). The ring admits the wave numbers q = 2πm/(Na) with integer m.

The cubic energy is taken as a constant times the sum over n of (uₙ₊₁ − uₙ)³. A displacement with q = 0 shifts all atoms equally and cancels from each difference, so the uniform translation does not couple. The other modes enter with phase factors exp(iqna) for a destroyed phonon and exp(−iqna) for a created one. For a decay, the sum over n of exp[i(q₃ − q₁ − q₂)na] equals N if q₃ − q₁ − q₂ is a multiple of 2π/a, and zero otherwise. This is the wave vector law of Section 2, with Umklapp included.

No three-phonon process

Take the wave numbers in the first zone and set Q = π/a. For 0 ≤ q ≤ Q the branch is ω_m sin(qa/2). It starts at zero, its slope (ω_m a/2) cos(qa/2) is not negative, and its slope falls strictly as q grows. The branch is therefore non-decreasing and strictly concave. Inequality (A) holds for normal and Umklapp processes by Section 3, so (B) applies to both. Thus ω₁ + ω₂ > ω₃ for all phonon triples of the chain that obey the wave vector law, which is result (d).

Size of the energy mismatch

The mismatch Δ = ω₁ + ω₂ − ω₃ has a closed form, which also proves result (d) a second time. Let x₁ = |q₁|a/2 and x₂ = |q₂|a/2, both greater than 0 and at most π/2. Define s = (x₁ + x₂)/2 and d = (x₁ − x₂)/2. Then

sin x₁ + sin x₂ = 2 sin s cos d.

Daughters in the same direction. Because |sin(qa/2)| has the period 2π/a in q, the parent frequency is ω_m |sin(x₁ + x₂)| with or without Umklapp. Since x₁ + x₂ ≤ π, this equals ω_m sin 2s = 2ω_m sin s cos s. Therefore

Δ = 2ω_m sin s (cos d − cos s).

With cos d − cos s = 2 sin((s + d)/2) sin((s − d)/2), s + d = x₁ and s − d = x₂, this becomes

Δ = 4ω_m sin(x₁/2) sin(x₂/2) sin((x₁ + x₂)/2).  (D)

Daughters in opposite directions. Number them so that x₁ ≥ x₂. The third frequency is ω_m sin(x₁ − x₂) = 2ω_m sin d cos d, so

Δ = 2ω_m cos d (sin s − sin d).

With sin s − sin d = 2 cos((s + d)/2) sin((s − d)/2) this becomes

Δ = 4ω_m cos(x₁/2) sin(x₂/2) cos((x₁ − x₂)/2).  (E)

Every factor in (D) and (E) is positive, so Δ > 0 in all cases.

For daughters in the same direction with x₁ + x₂ < π, dividing (D) by ω₃ = 2ω_m sin s cos s gives the relative mismatch

Δ/ω₃ = 2 sin(x₁/2) sin(x₂/2)/cos((x₁ + x₂)/2).  (F)

Consequence for thermal resistance

On the finite ring the delta function of Section 2 has a nonzero argument for each triple of phonons that obeys the wave vector law. For every other triple the matrix element M is zero. Every first-order three-phonon rate is zero. A Boltzmann equation for this ring whose collision term contains these rates alone has no collision term, so they produce no thermal resistance.

8. Numerical illustration: all decays of one phonon on a ring

Take a model ring of N = 12 atoms with an assumed maximum phonon energy ħω_m = 40 meV. The modes are labelled by m, with q = 2πm/(12a) and m from −5 to 6, so that |q|a/2 = |m|π/12. The parent is m₃ = 4, with energy

ħω₃ = ħω_m sin(π/3) = 34.6 meV.

The daughters must satisfy m₁ + m₂ = 4 (normal) or m₁ + m₂ = −8 (Umklapp, since −8 + 12 = 4). Other multiples of 12 cannot be reached with two labels between −5 and 6. Leaving out the uniform translation m = 0, six pairs remain. Equation (D) gives the mismatch for pairs of equal sign, and equation (E) for pairs of opposite sign.

m₁, m₂ | Type | ħω₁ + ħω₂ (meV) | ħΔ (meV)
1, 3 | normal | 38.6 | 4.00
2, 2 | normal | 40.0 | 5.36
5, −1 | normal | 49.0 | 14.3
6, −2 | normal | 60.0 | 25.4
−5, −3 | Umklapp | 66.9 | 32.3
−4, −4 | Umklapp | 69.3 | 34.6

All six pairs carry more energy than the parent. The smallest excess belongs to the pair 1, 3. By (F) it is 11.5 percent of the parent energy. No decay of this phonon conserves energy, so all six golden-rule decay rates are zero.